# Joint Reversal Barrier of Two Ferromagnetically Coupled Uniaxial Macrospins, part 2

Two identical, uniformly magnetized magnets (macrospins) share an easy axis, from which their angles $\theta_1,\theta_2$ are measured. Without an applied field their energy is

$$
E=a\left(\sin^2\theta_1+\sin^2\theta_2\right)-J\cos(\theta_1-\theta_2),\qquad a=KV,\quad J>0 .
$$

Here $K$ is the anisotropy energy density, $V$ the volume of one magnet and $J$ the coupling energy of the whole pair. Write $s=\theta_1+\theta_2$ and $d=\theta_1-\theta_2$. The level $c$ is the lowest attainable maximum of $E$ on a path from $(0,0)$ to $(\pi,\pi)$, and the joint reversal barrier is $\Delta E=c+J$.

A first derivation used the factorized form

$$
E-a=-\cos d\,\left(J+a\cos s\right).
$$

For $J<a$ every path crosses the line $\cos s=-J/a$, where $E=a$; the passes lie on it, the first at $d=\pi/2$. The result was

$$
\Delta E=\min\left(2KV,\;KV+J\right).
$$

For $J<2a$, a neighbour frozen at $\theta_2=0$ would give the barrier $(a+J/2)^2/a$.

For equal discs stacked along the easy axis, a dipolar energy $-D\left[m_{1z}m_{2z}-\tfrac12\left(m_{1x}m_{2x}+m_{1y}m_{2y}\right)\right]$ was added, where $\mathbf m_1,\mathbf m_2$ are the unit magnetizations. With $P=3D/4<a$, $J'=J+D/4$ and $J\ge D/2$,

$$
E=a+\frac{J'P}{a}-\frac{(a\cos s+J')(a\cos d+P)}{a},
$$

$$
\Delta E=\left(1+\frac{P}{a}\right)\min\left(2a,\;a+J'\right).
$$

A second derivation recovers the basic result, without dipolar coupling, from the stationary points of $E$. Each angle may run round the full circle. Four kinds of stationary state exist for every $J$:

- both along the axis, parallel: $-J$;
- both along the axis, antiparallel: $+J$;
- both at right angles to the axis, parallel: $2a-J$;
- both at right angles to the axis, antiparallel: $2a+J$.

For $J<a$ there are also canted states with $\cos d=0$, $\cos s=-J/a$ and $E=a$. The next step is to find the curvatures of $E$ at these states, with subscripts on $E$ denoting derivatives with respect to $\theta_1$ and $\theta_2$.

### Curvatures

The second derivatives are

$$
E_{11}=2a\cos2\theta_1+J\cos d,\quad E_{22}=2a\cos2\theta_2+J\cos d,\quad E_{12}=-J\cos d .
$$

In the first four kinds of state $E_{11}=E_{22}$. The principal directions are then a common rotation and an opposite rotation, with curvatures $E_{11}+E_{12}$ and $E_{11}-E_{12}$:

- parallel along the axis: $2a$ and $2a+2J$, a minimum;
- antiparallel along the axis: $2a$ and $2a-2J$, a minimum for $J<a$ and a saddle for $J>a$;
- parallel at right angles: $-2a$ and $2J-2a$, a maximum for $J<a$ and a saddle for $J>a$;
- antiparallel at right angles: $-2a$ and $-2a-2J$, a maximum.

In the canted states $\cos d=0$, so $E_{12}=0$. With $d=\pm\pi/2$, $\cos2\theta_1=\cos(s+d)=\mp\sin s$ and $\cos2\theta_2=\cos(s-d)=\pm\sin s$. The curvatures are therefore

$$
\pm2a|\sin s|=\pm2\sqrt{a^2-J^2},
$$

and each canted state is a saddle.

At $J=a$ two things happen together: the antiparallel state loses its stability, and the coherent state at right angles turns from a maximum into a saddle. For weak coupling the coherent state is a hilltop, and a path over it can be improved by going round it.

### The pass level is a stationary energy

The angles form a closed surface without edges, and $E$ is smooth on it. Suppose that no stationary point had energy $c$. For $J\ne a$ there are finitely many stationary energies, so a band from $c-\epsilon$ to $c+\epsilon$ would be free of stationary points. In this band the slope $|\nabla E|$ would have a smallest value $g>0$. Choose a path with maximum at most $c+\epsilon$, and let each of its points slide downhill according to $\dot{\boldsymbol\theta}=-\nabla E$. The energy then changes at the rate $-|\nabla E|^2$, which in the band is at most $-g^2$. After a time $2\epsilon/g^2$ no point lies above $c-\epsilon$. The end points, being stationary, have not moved, and the path is still continuous. This contradicts the definition of $c$. So $c$ is one of the stationary energies.

It cannot be an energy at which all stationary points are strict minima. A strict minimum of energy $c$ is surrounded by a small circle on which $E\ge c+\delta$ with some $\delta>0$. If the minimum is an end point, the path must cross the circle, and its maximum exceeds $c$ by at least $\delta$, which is a contradiction. If it is not an end point, a path with maximum below $c+\delta$ cannot enter the circle, and neither can its points as they slide down. The sliding argument then works outside the circles and gives the same contradiction.

### Selecting the pass

For $J<a$ the stationary energies are ordered as

$$
-J<J<a<2a-J<2a+J .
$$

The first two belong to minima and are excluded, so $c\ge a$. Next consider the coherent path $\theta_1=\theta_2$. It reaches $2a-J$ at one point, which is a strict maximum of the surface. Replace the part of the path near that point by an arc of a small circle around it. All energies on the new path are below $2a-J$, so $c<2a-J$. The one stationary energy left is $a$. Hence $c=a$ and $\Delta E=a+J$.

For $J>a$ the order is

$$
-J<2a-J<J<2a+J .
$$

The value $-J$ is excluded as before. The coherent path shows that $c\le2a-J$. Hence $c=2a-J$ and $\Delta E=2a$.

At $J=a$ there is a line of stationary points, and the curvature argument does not apply directly. But changing $J$ by $\delta J$ changes the energy of every configuration by at most $|\delta J|$, so $c$ also changes by at most $|\delta J|$. It is therefore continuous in $J$, and both cases give $\Delta E=2a$ at $J=a$.

A numerical test used neither derivation. Bisection gave the lowest level at which the flooded part of the energy surface connects the initial and final states. For $J/KV$ between 0.2 and 3 the height of this level above the initial state agreed with the formula to about $10^{-4}KV$. The three-dimensional surface, at ratios 0.5 and 1.5, gave 1.5000 and 1.9998 in units of $KV$.

### From barrier to retention time

For $J<a$ the reversal stops over in an antiparallel state, and it is not obvious that the first barrier alone sets the retention time. Let $w_1$ be the rate at which each of the two magnets reverses out of a parallel state, and $w_2$ the rate of each of the two exits from an antiparallel state. One exit completes the reversal and the other undoes it. The mean times $T$ from the initial state and $T_A$ from an antiparallel state obey

$$
T=\frac1{2w_1}+T_A,\qquad T_A=\frac1{2w_2}+\frac T2 .
$$

Inserting the second equation in the first gives $T/2=1/(2w_1)+1/(2w_2)$, or

$$
T=\frac1{w_1}+\frac1{w_2}.
$$

The barriers are $a+J$ for $w_1$ and $a-J$ for $w_2$. With a common attempt rate $f_0$, $w_1/w_2=e^{-2J/k_BT_0}$ at temperature $T_0$. A common rate is an approximation: the two wells differ in curvature, which for motion in the plane multiplies the ratio by about $\sqrt{(a+J)/(a-J)}$. If $2J\gg k_BT_0$ the first term dominates, and

$$
T\approx\frac1{f_0}\exp\left(\frac{KV+J}{k_BT_0}\right).
$$

This description needs $a-J$ to be several $k_BT_0$. For strong coupling the same form with $2KV$ serves as an estimate.

The exponent was tested on overdamped thermal motion in the plane. Between $KV/k_BT_0=9$ and 12, the logarithm of the mean reversal time rose with slope $1.50$ for $J/KV=0.5$ and $1.99$ for $J/KV=1.5$. The formula gives $1.5$ and $2$. Precession was not included in this test.

### Two coupled layers in a memory cell

Consider two perpendicular CoFeB free layers separated by a thin tungsten spacer, as in a magnetic tunnel junction. Rough values are a diameter of 20 nm, a thickness $t=1.5$ nm per layer, and an effective anisotropy $K=0.25$ MJ/m³ that includes each layer's own demagnetizing energy. The volume is $\pi(10\ \text{nm})^2(1.5\ \text{nm})=471$ nm³, and $KV=0.735$ eV. At 300 K, $k_BT_0=0.02585$ eV and $KV/k_BT_0=28.4$. With a rough attempt rate of $10^9$ s⁻¹ a single layer would keep its state for about 2300 s.

A coupling $j$ per area gives $J/KV=j/(Kt)$, so the change of regime lies at $Kt=0.375$ mJ/m². For $j=0.2$ mJ/m² the ratio is 0.533 and $J=0.392$ eV. Then

$$
\Delta E=0.735+0.392=1.127\ \text{eV}=43.6\,k_BT_0 ,
$$

which corresponds to about 280 years. The pass has angles of $106^\circ$ and $16^\circ$. A frozen neighbour would give 1.180 eV, or 0.052 eV more. In the basic model, the return barrier $KV-J=0.343$ eV lets the antiparallel state live for about 0.3 ms.

For $j=0.5$ mJ/m² the ratio is 1.33, and $\Delta E=2\times0.7353=1.471$ eV, or $56.9\,k_BT_0$. At fixed $K$ and $V$, and within the basic model, coupling beyond 0.375 mJ/m² adds nothing to the barrier.

These parameters are illustrative. One assumption that real stacks plainly break is the absence of dipolar coupling. For a 0.5 nm spacer and a magnetization of 0.8 MA/m, $D=0.200$ eV, and the factor $1+P/a$ is 1.20. The barriers become 1.417 eV and 1.770 eV, which are 0.29 and 0.30 eV above the basic values. Since $D$ grows as the square of the magnetization, and 0.8 MA/m is low for CoFeB, this shift may be larger: at 1.2 MA/m and the same $K$, $D=0.45$ eV and the barriers are 1.81 and 2.15 eV. The stray field of the reference layer in a tunnel junction is not included either. The antiparallel state, by contrast, becomes less stable: for the weaker coupling its return barrier is $(a-J')(a-P)/a=0.233$ eV, and its lifetime shrinks to about 4 µs. Heat acts the other way. At 358 K, with $K$ assumed 15% lower, $J$ unchanged and dipolar coupling again omitted, the barriers are $33.0$ and $40.5\,k_BT_0$. The estimated retention falls to about 2.4 days for the weaker coupling and 4600 days for the stronger.

Two other uncertainties have smaller effects here. A tenfold error in $f_0$ is equivalent to 0.06 eV. If the anisotropy energies are $a\pm\delta$ instead of equal, no configuration changes its energy by more than $\delta$, and the parallel states do not change at all, so the barrier moves by at most $\delta$. Opposite 10% deviations of the two layers thus move it by at most 0.074 eV. A common error in $K$ is a different matter: if both layers are off by 10% in the same direction, the barrier changes by 0.074 eV for the weaker coupling and by 0.147 eV for the stronger.

Uniform rotation can be checked near the passes. A non-uniform deviation of wave number $q$ adds an exchange curvature $2Aq^2V$, where $A$ is the exchange stiffness. For the longest such wave in a disc with free edges and $A=15$ pJ/m, this is about $4\,KV$. The most negative curvature at either pass is no lower than $-2KV$, so small non-uniform deviations do not destabilize it. In this estimate, which omits the dipolar coupling between the layers and non-uniform dipolar fields, stability holds up to a diameter of about 28 nm. The omitted terms lower this limit. The dipolar coupling deepens the negative curvature at the coherent pass to $-2(a+P)\approx-2.4\,KV$, which alone gives about 26 nm, and non-uniform dipolar fields bring it down to roughly 24 nm. The 20 nm cell remains inside the limit. It does not exclude a separate non-uniform path far from these passes, and damaged edges could favour one.

### What each derivation assumes

Both derivations rest on the same physical model: rigid uniform magnetizations, a common easy axis, equal anisotropies, no field and $J>0$. They differ in what they require of the energy surface.

The first needs continuity of the path and the factorized form of $E-a$. It uses no theorem about saddles, treats $J=a$ without special care, and supplies a path that attains the barrier. With the dipolar term the energy is still a product when measured from a shifted level. The weakness of this derivation is that the factorization rests on equal anisotropies: with $a_1\ne a_2$ the energy gains a term proportional to $\sin s\sin d$, and the line of constant energy is lost.

The second needs a smooth energy on a closed surface, a complete list of stationary points and the signs of their curvatures. The degenerate case $J=a$ has to be reached by continuity. In return it does not depend on a special identity. For unequal magnets or an applied field the stationary points can still be found, if necessary numerically, and the pass level is still one of their energies. Several saddle energies may then remain as candidates, and one must also determine which saddles a path has to cross. It also shows what changes at $J=KV$: the coherent state ceases to be a hilltop that can be bypassed and becomes the pass itself.

Neither derivation gives the attempt rate. The barrier fixes the exponent of the retention time when it is large compared with $k_BT_0$; the prefactor depends on damping, precession and the shape of the surface near both the starting state and the pass. Most of the computed values behind the example and the tests are listed in the numerical output; the others follow from them by the formulas given, except the diameter limit of roughly 24 nm, which comes from a separate numerical calculation of the non-uniform modes on a mesh.

## Computed results

```
Flooded barrier / KV, planar (J/KV: found, formula)
  0.2: 1.2000, 1.2000
  0.5: 1.5000, 1.5000
  0.9: 1.9000, 1.9000
  1.0: 1.9999, 2.0000
  1.5: 2.0000, 2.0000
  3.0: 2.0000, 2.0000
Flooded barrier / KV in 3D, J/KV=0.5: 1.5000
Flooded barrier / KV in 3D, J/KV=1.5: 1.9998
Saddle energies / KV, J/KV=0.5: [1.0]
Saddle energies / KV, J/KV=1.5: [0.5, 1.5]
Arrhenius slope / KV, J/KV=0.5: 1.502
Arrhenius slope / KV, J/KV=1.5: 1.993
Diameter, thickness, spacer: 20, 1.5, 0.5 nm
K = 0.25 MJ/m3, Ms = 0.8 MA/m
Exchange stiffness = 15 pJ/m
Attempt rate (rough) = 1e+09 1/s
Layer volume = 471.2 nm3
KV = 0.7353 eV; kT at 300 K = 0.02585 eV
KV/kT = 28.44; one layer: 2.25e+03 s
Coupling at J = KV: 0.375 mJ/m2
Dipolar D = 0.1998 eV; in-plane energy = 0.0999 eV
Dipolar factor 1 + 3D/(4KV) = 1.2038
Weak: 0.2 mJ/m2, J = 0.3922 eV, J/KV = 0.533
  barrier = 1.1275 eV = 43.61 kT
  retention = 277 years
  with dipolar term: 1.4174 eV = 54.83 kT
  dipolar shift = 0.2899 eV
  358 K, K down 15%: 1.0172 eV = 32.97 kT
  hot retention = 2.42 days
  saddle angles = 106.12, 16.12 deg
  frozen-neighbour barrier = 1.1798 eV, excess = 0.0523 eV
  return barrier KV-J = 0.3431 eV, dwell = 0.291 ms
Strong: 0.5 mJ/m2, J = 0.9804 eV, J/KV = 1.333
  barrier = 1.4706 eV = 56.89 kT
  retention = 1.61e+08 years
  with dipolar term: 1.7703 eV = 68.48 kT
  dipolar shift = 0.2997 eV
  358 K, K down 15%: 1.2500 eV = 40.52 kT
  hot retention = 4.58e+03 days
Non-uniform mode: exchange curvature = 4.07 KV (needs > 2)
Uniform-saddle diameter limit = 28.5 nm
Tenfold attempt-rate error = 0.0595 eV
Tunnelling temperature scale = 0.134 K
```
